# Why d states demand joint band and dielectric convergence in GW gaps

A GW self-energy contains two sums that must be cut off: one over empty bands, up to an energy \(E_b\), and one over the plane waves in which the screening is expanded, up to a wavevector \(G_c\). The screening also has its own sum over empty bands, which is taken as complete here; in the lowest-order tail derived below, cutting that sum too makes the missing part larger. For a state \(n\) of energy \(\varepsilon_n\), the correlation energy still missing is, to leading order in atomic units,

\[
\Sigma_n(\infty)-\Sigma_n=-\frac{8}{3K^3}\,I_n,\qquad
I_n=\int\rho_n(\mathbf r)\,n(\mathbf r)\,d^3r,
\]
\[
K=\min\!\left(G_c,\sqrt{2(E_b-\varepsilon_n)}\right).
\]

Here \(\rho_n\) is the density of the state and \(n(\mathbf r)\) the total electron density. The form with the minimum holds when one cutoff is clearly the tighter.

A compact d state sits where the density is high, so its \(I_n\) is large. An extended conduction state has a small \(I_n\). Completing the sums therefore lowers a valence edge with d character more than the conduction edge, and the gap opens. In ZnO the valence edge is oxygen p mixed with zinc d, while the conduction edge is extended and s-like, so the law predicts that an underconverged gap is too small. Because \(K\) is the smaller of two cutoffs, raising the other one changes almost nothing, and the gap looks converged when it is not.

The derivation assumes one-shot GW with random-phase (RPA) screening, fixed orbitals, a local potential and smooth densities. Pseudopotentials provide the smooth densities, but they usually contain a nonlocal part, which the derivation leaves out. The quasiparticle renormalization factor, which would scale the shifts, is left out.

## Which final states are needed

Write the correlation part of the screened interaction as a sum over excitations \(s\) of energy \(\Omega_s\), with coupling \(w^s_{nm}\) between states \(n\) and \(m\):

\[
W_{nm}(\omega)=\sum_s|w^s_{nm}|^2\left[\frac{1}{\omega-\Omega_s+i\eta}-\frac{1}{\omega+\Omega_s-i\eta}\right].
\]

The self-energy is \((i/2\pi)\int d\omega\,G(\varepsilon_n+\omega)W(\omega)\). For an empty state \(m\), the pole of \(G\) lies in the lower half-plane. Closing the contour above picks up \(\omega=-\Omega_s\), with residue factor \(-1\), and gives \((i/2\pi)(2\pi i)(-1)=1\) times \(|w|^2/(\varepsilon_n-\Omega_s-\varepsilon_m)\). For an occupied state, closing below picks up \(\omega=+\Omega_s\). Hence

\[
\Sigma_n=-\sum_{m}^{\rm empty}\sum_s\frac{|w^s_{nm}|^2}{\varepsilon_m-\varepsilon_n+\Omega_s}
+\sum_{m}^{\rm occ}\sum_s\frac{|w^s_{nm}|^2}{\varepsilon_n-\varepsilon_m+\Omega_s}.
\]

The couplings are built from \(M_{mn}(\mathbf G)=\langle m|e^{i\mathbf G\cdot\mathbf r}|n\rangle\). Completeness gives total strength \(\sum_m|M_{mn}|^2=1\). For a local potential,

\[
e^{-i\mathbf G\cdot\mathbf r}He^{i\mathbf G\cdot\mathbf r}=H+\mathbf G\cdot\mathbf p+\tfrac12G^2 .
\]

Take the expectation value in a real orbital, for which \(\langle\mathbf p\rangle=0\). The mean final energy is \(\varepsilon_n+G^2/2\). The variance is \(\langle(H-\varepsilon_n+\mathbf G\cdot\mathbf p)^2\rangle\). Since \((H-\varepsilon_n)|n\rangle=0\), every term with \(H-\varepsilon_n\) at either end vanishes, leaving \(\langle(\mathbf G\cdot\mathbf p)^2\rangle=G^2\langle p^2\rangle/3\) for an isotropic orbital.

So a plane wave of wavevector \(G\) sends the electron to bands near \(G^2/2\), whatever the state. Localization adds two things: a broad spread of final energies, through \(\langle p^2\rangle\), and a large weight for the high-\(G\) terms, which is the subject of the next step.

## The missing tail

At large \(G\) screening is weak, and the lowest order suffices: the excitation is a single pair \(i\to a\) with \(\Omega=\varepsilon_a-\varepsilon_i\) and \(|w|^2=2|(nm|ia)|^2\), the 2 counting spin. In a cell of volume \(V\), with \(v(G)=4\pi/G^2\),

\[
(nm|ia)=\frac1V\sum_{\mathbf G}v(G)\,M_{mn}(\mathbf G)\,M_{ai}(-\mathbf G).
\]

The square contains pairs \(\mathbf G,\mathbf G'\) with difference \(\mathbf g=\mathbf G-\mathbf G'\). Smooth densities keep \(g\) small compared with \(G\). Each of the two excitations costs \(G^2/2\) on average, so the denominator is \(G^2\); fluctuations about this mean first enter at relative order \((p/G)^2\). With the denominator fixed, the band sums close:

\[
\sum_mM_{mn}(\mathbf G)M^*_{mn}(\mathbf G')=\int\rho_n e^{i\mathbf g\cdot\mathbf r}d^3r\equiv\rho_n(\mathbf g),
\]
\[
2\sum_{ia}M_{ai}(-\mathbf G)M^*_{ai}(-\mathbf G')=n(-\mathbf g).
\]

Extending these sums to all states is harmless, because matrix elements between smooth occupied orbitals die out at large \(G\). For the same reason the occupied term of \(\Sigma_n\) has no comparable tail. Parseval's relation \(V^{-1}\sum_{\mathbf g}\rho_n(\mathbf g)n(-\mathbf g)=I_n\) then gives the missing part

\[
-I_n\int_{G>K}\frac{d^3G}{(2\pi)^3}\,\frac{16\pi^2}{G^4}\,\frac1{G^2}
=-I_n\int_K^\infty\frac{8\,dG}{G^4}=-\frac{8I_n}{3K^3},
\]

where \(4\pi\cdot16\pi^2/8\pi^3=8\). If the bands set the limit, the largest useful \(G\) follows from \(G^2/2=E_b-\varepsilon_n\), which is the second entry in \(K\).

The number of plane waves is \(N_G=VG_c^3/6\pi^2\), so when the dielectric cutoff is the tighter one, \(K=G_c\), the leading gap error is linear in \(1/N_G\):

\[
E_{\rm gap}(\infty)-E_{\rm gap}\simeq\frac{4V}{9\pi^2N_G}\,(I_v-I_c),
\]

with \(v\) and \(c\) the valence and conduction edges. The error cancels at this order if \(I_v=I_c\); what matters is the contrast in overlap with the electron density.

One correction is large enough to keep. A pair is lost if either \(\mathbf G\) or \(\mathbf G'\) lies outside the cutoff sphere. Let \(\mathbf k=(\mathbf G+\mathbf G')/2\) and let \(c_\theta\) be the absolute cosine of the angle between \(\mathbf k\) and \(\mathbf g\). The longer of the two vectors reaches the sphere when \(k^2+g^2/4+kgc_\theta=G_c^2\), so the integral starts at

\[
k_{\min}=-\tfrac12gc_\theta+\sqrt{G_c^2-\tfrac14g^2(1-c_\theta^2)} .
\]

Thus \(G_c^{-3}\) is replaced by the average of \(k_{\min}^{-3}\) over angle and over the weights \(\rho_n(\mathbf g)n(-\mathbf g)\). To first order \(k_{\min}\simeq G_c-gc_\theta/2\), and since \(c_\theta\) averages to \(1/2\), the tail grows by the factor \(1+3g/4G_c\).

## A solvable case

Take a periodic cube of side 8 bohr containing a Gaussian well of depth 80 eV and width 0.8 bohr. Two electrons fill its compact lowest orbital \(v\); the lowest empty state \(c\) is extended. These are round model parameters, not ZnO, and \(v\) is s-like: the model tests localization, not angular character. The screening uses all computed bands, and only the self-energy band sum is truncated. The \(\mathbf G=0\) term of the Coulomb interaction is left out, so the absolute values below lack that contribution, and it is the changes between cutoffs that test the law. The quantity followed is the correlation part of the gap, \(\Sigma_c-\Sigma_v\).

The rms momenta are 1.224 and 0.457 bohr⁻¹. At \(G=4.712\) bohr⁻¹ both states are sent up by 302 eV on average, as the sum rule requires. The predicted spread for \(v\) is \(4.712\times1.224/\sqrt3=3.33\) hartree, or 90.6 eV, which is the value found by summing over bands; for \(c\) it is 33.8 eV.

The overlaps are \(I_v=0.1447\) and \(I_c=0.0081\) bohr⁻³. At the largest dielectric cutoff, 537 eV with \(N_G=2109\), the leading gap error is

\[
\frac{4\times512\times0.1366}{9\pi^2\times2109}=0.00149\ \text{hartree}=0.041\ \text{eV}.
\]

The sphere geometry raises it to 0.054 eV. Between cutoffs of 302 and 537 eV the computed gap rises by 0.088 eV, against 0.084 eV from the corrected law. Over this range \(v\) drops by 0.094 eV and \(c\) by only 0.006 eV, so the opening comes almost entirely from the compact state.

Adding the remaining tail to the value at the largest cutoff, 0.423 eV, gives a limit of 0.48 eV. The errors below are relative to this estimate.

## Two false plateaus

| Dielectric cutoff (eV) | Bands to 100 eV | Bands to 250 eV | All bands |
|---|---:|---:|---:|
| 75.5 | −0.268 | −0.259 | −0.259 |
| 209.8 | 0.073 | 0.204 | 0.207 |
| 302.1 | 0.116 | 0.320 | 0.335 |
| 537.1 | 0.125 | 0.367 | 0.423 |

Read along the first row. Bands beyond 400 eV change the result by less than \(10^{-6}\) eV, yet it is wrong by 0.74 eV. The plane waves in the small dielectric basis have almost no strength in the high bands, so adding those bands has almost no effect.

Now read down the column for bands to 100 eV. Raising the dielectric cutoff from 302 to 537 eV moves the gap by 0.009 eV, while the error is 0.35 eV. The new plane waves lead mostly to final states that have been discarded.

The band energy needed therefore depends on the dielectric cutoff. To bring \(v\) within 0.02 eV of its own all-band value takes bands up to 81 eV at the smallest cutoff and 368 eV at the largest. For \(c\) at the largest cutoff, 106 eV is enough.

With bands to 250 eV and the largest dielectric cutoff, the gap lies 0.110 eV below the estimated limit, and about half of that is the tail added above; the leading law gives 0.115 eV. One can try to improve the law by including the energy spread. A momentum component \(p\) along \(\mathbf G\) moves the threshold to \(G^2/2+Gp=K^2/2\), that is \(G=-p+\sqrt{K^2+p^2}\), to be averaged over a Gaussian \(p\) of variance \(\langle p^2\rangle/3\). The result, 0.130 eV, is farther from the computed value. Other corrections of the same order are omitted here, and a partial cancellation among them may explain why the simpler law does better; that is a conjecture.

## Extrapolating both together

Let the band cutoff be twice the dielectric cutoff energy, \(E_b=G_c^2\). Along this path the gap part is 0.335, 0.391 and 0.423 eV for \(N_G=925\), 1419 and 2109. These equal the all-band values to the digits shown: tied to \(G_c\) in this way the band sum is already complete, and only the dielectric cutoff is left to extrapolate. A straight line in \(1/N_G\) leads to 0.493 eV, compared with 0.477 eV from the tail law.

Most of this difference can be traced. The sphere correction makes the tail fall faster than \(1/N_G\). The tail law itself gives errors of 0.138 eV at \(N_G=925\) and 0.054 eV at 2109; a line through these two points continues to \(-0.012\) eV at \(1/N_G=0\) instead of zero. The line thus overshoots by about 0.01 eV. The extrapolation remains worthwhile, since the last computed point is still about 0.05 eV short. By contrast, converging the bands alone at a dielectric cutoff of 210 eV gives 0.207 eV, however many are added.

## Real d orbitals

A free Cd atom has a filled d shell below an s shell, as Zn does. With the PBE functional, the def2-TZVP basis and its effective core potential, which keeps the 4s and 4p electrons, \(I_n\) is 1.065 bohr⁻³ for 4d, 0.116 for 5s and 0.042 for the empty 5p. The 4d orbital shares its region with the other 4d electrons and with the 4s and 4p electrons, which supply somewhat more than half of its overlap; that overlap is 25 times that of 5p. A pseudopotential without the 4s and 4p electrons gives the 4d state a smaller \(I_n\).

A cutoff of 1000 eV corresponds to \(K=8.57\) bohr⁻¹. The leading tail for 4d is then \(8\times1.065/(3\times630)=0.0045\) hartree, or 0.12 eV, against 0.005 eV for 5p. The leading 4d term falls to 0.1 eV at about 1150 eV, and the sphere correction raises the cutoff needed. These are leading-order figures: the 4d rms momentum, 2.79 bohr⁻¹, is a third of \(K\), so corrections are sizeable: the sphere correction alone adds about a quarter to the 4d tail at this cutoff. Where \(K\) is comparable with the orbital momentum, the law fails.

The atom shows the size of the Cd 4d contribution; it does not supply the gap error of an oxide. The 3d orbitals of Zn are more compact and have a larger overlap, so their tail at the same cutoff is larger. In ZnO that error depends on the d weight of the valence edge, and also on the overlaps of its oxygen p part and of the conduction edge, which are not computed here. Nor does convergence cure every small gap: the starting orbitals and the pseudopotential have separate effects, which can be judged once all the cutoffs, including the band sum inside the screening, have been converged or extrapolated. The complete values are in the numerical output.

## Computed values

```
Model: cell side 8.0 bohr, well depth 80.0 eV, width 0.8 bohr
Orbital energies v, c: -14.445, 1.050 eV
Bare gap: 15.494 eV
rms momentum v, c: 1.224, 0.457 1/bohr
Overlap I of v, c: 0.14466, 0.00810 1/bohr^3
Test wavevector q: 4.7124 1/bohr, q^2/2 = 302.14 eV
Final states from v: strength 1.00000, mean rise 302.13 eV, spread 90.60 eV
Final states from c: strength 1.00000, mean rise 302.14 eV, spread 33.83 eV
Frequency integral vs RPA poles, largest difference: 2.1e-12 eV
Correlation part of gap (eV); band cutoffs 100, 250, 500 eV, all:
 dielectric cutoff   75.5 eV, N_G  123: -0.2678 -0.2589 -0.2589 -0.2589
 dielectric cutoff  134.3 eV, N_G  257: -0.0623 -0.0180 -0.0177 -0.0177
 dielectric cutoff  209.8 eV, N_G  515: 0.0734 0.2038 0.2065 0.2065
 dielectric cutoff  302.1 eV, N_G  925: 0.1159 0.3204 0.3349 0.3350
 dielectric cutoff  411.2 eV, N_G 1419: 0.1237 0.3560 0.3902 0.3909
 dielectric cutoff  537.1 eV, N_G 2109: 0.1253 0.3666 0.4196 0.4231
Band energy needed for 0.02 eV convergence of v, c (eV):
 dielectric cutoff   75.5 eV: 80.6, 47.3
 dielectric cutoff  209.8 eV: 181.9, 71.3
 dielectric cutoff  537.1 eV: 367.8, 105.9
Gap rise, cutoff 302.1 to 537.1 eV: computed 0.0881, tail law 0.0844 eV
Gap rise, cutoff 209.8 to 537.1 eV: computed 0.2165, tail law 0.2267 eV
Lowering of v, c, cutoff 302.1 to 537.1 eV: 0.0937, 0.0056 eV
Gap tail missing at largest cutoff: leading term 0.0406, with sphere geometry 0.0536 eV
Limit from largest cutoff plus tail: 0.4766 eV
Missing with bands to 250 eV: computed 0.1100, leading 0.1150, with spread 0.1295 eV
Plateau 1 (smallest dielectric cutoff): bands beyond 400 eV change 6.9e-07 eV
  true error there: 0.7355 eV
Plateau 2 (bands to 100 eV): dielectric cutoff 302.1 to 537.1 eV changes 9.4e-03 eV
  true error there: 0.3513 eV
Joint path, band cutoff = 2 x dielectric cutoff:
 N_G  925, band cutoff 604.3 eV: gap part 0.3350 eV
 N_G 1419, band cutoff 822.5 eV: gap part 0.3909 eV
 N_G 2109, band cutoff 1074.3 eV: gap part 0.4231 eV
Joint 1/N_G fit: slope -145.46 eV, limit 0.4926 eV
Free Cd atom, PBE/def2-TZVP with core potential:
 4d: I 1.0652 1/bohr^3, rms p 2.787 1/bohr, tail at 1000 eV 0.1227 eV, cutoff for 0.1 eV 1146 eV
 5s: I 0.1164 1/bohr^3, rms p 1.031 1/bohr, tail at 1000 eV 0.0134 eV, cutoff for 0.1 eV 262 eV
 5p: I 0.0421 1/bohr^3, rms p 0.789 1/bohr, tail at 1000 eV 0.0049 eV, cutoff for 0.1 eV 133 eV
```
